Leakage instability of uniform negative capacitance with a floating metal

**The observation**

A 10 nm ferroelectric lies on 4 nm of SiO2, with a floating metal between them and the outer electrodes shorted. The metal starts with a charge of −0.1 uC/cm2. In a model with a laterally uniform ferroelectric and perfectly insulating layers, the ferroelectric settles at a displacement of 0.1126 uC/cm2 and is still there after 300 s. If the layers leak, with conductances adding up to 5×10⁻⁷ S/cm2, the displacement reaches 10 uC/cm2 after 64 s and ends at 20 uC/cm2. The metal charge meanwhile grows to −20 uC/cm2. Leakage usually discharges a node. Here it charges one, as long as the film stays uniform; section 7 shows how narrow that condition is.

**1. The isolated metal**

All quantities are per unit area, and positive displacement and current point from the top electrode, through the ferroelectric, to the bottom one. D is the full displacement in the ferroelectric, background response included, and is taken as uniform until section 7. The ferroelectric has thickness t_f and obeys

E = αD + βD³ + ρ dD/dt, with α < 0 and β, ρ > 0.

The last term is a viscous field that delays switching. With

a = |α|t_f, b = βt_f, r = ρt_f,

the ferroelectric voltage is

V_f = −aD + bD³ + r dD/dt. (1)

Near D = 0 its static part is −aD, so the capacitance dD/dV_f is −1/a. I write C_n = 1/a for its magnitude. The static voltage vanishes at D = ±P_r, where P_r² = a/b.

The dielectric has capacitance C_d. By Gauss's law the metal charge σ is the displacement leaving its lower face minus that entering its upper face, σ = D_d − D. Hence

V_d = (D + σ)/C_d, V_f = V − V_d, (2)

where V is the applied voltage. For V = 0 the stored energy is

F = −aD²/2 + bD⁴/4 + (D + σ)²/(2C_d). (3)

At fixed σ its curvature at D = 0 is

∂²F/∂D² = 1/C_d − 1/C_n,

which is positive if C_d < C_n. This is electrostatic stabilization: the dielectric's positive curvature outweighs the ferroelectric's negative one.

A small fixed charge shifts the equilibrium. Setting ∂F/∂D = 0 and dropping the cubic term gives

−D/C_n + (D + σ)/C_d = 0.

Multiplying by C_d and collecting D,

D = −σ/(1 − C_d/C_n). (4)

In the example C_n = 7.698 uF/cm2 and C_d = 0.8633 uF/cm2, so D = 0.1/(1 − 0.1121) = 0.1126 uC/cm2, the value in the observation.

The sign matters for what follows. Since D exceeds |σ|, the sum D + σ is positive. The metal carries negative charge, yet V_d > 0, so it sits at a positive potential relative to the bottom electrode.

**2. The simplest leak**

Let only the dielectric conduct, with conductance G_d, and let it do so slowly enough for the viscous voltage to be negligible. At V = 0 we have V_f = −V_d, and for small D

D = −C_n V_f = C_n V_d.

The metal charge is therefore

σ = C_d V_d − D = −(C_n − C_d)V_d.

The node capacitance σ/V_d is negative under the very condition that stabilizes the isolated state. The leak removes charge at the rate G_d V_d:

dσ/dt = −G_d V_d,

so that

dV_d/dt = G_d V_d/(C_n − C_d).

The voltage grows. The positive potential drives positive charge off the metal, σ becomes more negative, and the potential rises further. Each step obeys Ohm's law; what is unusual is the sign of the capacitance.

If the ferroelectric also conducts, with conductance G_f, it brings the current G_f V_f = −G_f V_d to the metal. Its effect has the same sign, and the two conductances add to G = G_f + G_d:

τ = (C_n − C_d)/G. (5)

For the example, τ = 6.835×10⁻⁶/(5×10⁻⁷) = 13.67 s.

As a limit, let G → 0. Then τ → ∞ and the isolated behaviour returns. A small leak postpones the instability without removing it.

**3. All leakage rates and all operating points**

Formula (5) assumed slow conduction. The full equations are

r dD/dt = V − (D + σ)/C_d + aD − bD³,
dσ/dt = G_f V_f − G_d V_d. (6)

Take any steady state, with or without bias, and perturb it by δD and δσ. Define the local slope of the static ferroelectric voltage and the inverse dielectric capacitance,

s = −a + 3bD², k = 1/C_d.

At fixed V, δV_d = k(δD + δσ) and δV_f = −δV_d. Therefore

d(δD)/dt = −[(k + s)/r] δD − (k/r) δσ,
d(δσ)/dt = −Gk δD − Gk δσ.

The determinant of this system is

Gk(k + s)/r − Gk·k/r = Gks/r.

The terms in k² have cancelled. Since G, k and r are positive, the sign of s alone fixes the sign of the determinant. Solutions proportional to exp(λt) obey

λ² + [(k + s)/r + Gk]λ + Gks/r = 0. (7)

If s < 0, the product of the roots is negative, so both are real and one is positive. Every steady state on the negative-slope branch is thus unstable for any G > 0, whatever the value of C_d. If s > 0, the product is positive and the sum negative, so both roots have negative real parts and the state is stable. At s = 0 one root vanishes and the linear analysis does not decide.

This sign rule was tested on 25 randomly drawn biased circuits, in units with a = b = 1. C_d lay between 0.1 and 0.95, r between 0.01 and 100, and each conductance between 0.01 and 10. Each circuit had three steady states, and the unstable ones were those with s < 0.

Three limits of (7) at D = 0, where s = −a, are useful.

(i) No leakage: the roots are 0 and −(k − a)/r. The zero root is a neutral shift to another metal charge; at fixed charge, D relaxes back. In the example this relaxation takes 9.7 ns.

(ii) Slow leakage: if r/(k − a) is much shorter than both C_d/G and τ, the λ² term and the Gk inside the bracket can be dropped for the small root. Then

λ = Gka/(k − a) = G/(1/a − 1/k) = G/(C_n − C_d),

which is 1/τ. The eigenvalue of the full example also gives 13.67 s.

(iii) Matched capacitances, k = a: formula (5) would give zero growth time, but its conditions fail. Equation (7) becomes

λ² + Gkλ − Gk²/r = 0.

For Gr ≪ 1 the middle term is small and λ ≈ k√(G/r). Viscosity keeps the growth rate finite.

**4. What the leak does to the energy**

The isolated metal imposes a constraint: σ cannot change. Conduction lifts it. Minimizing (3) over σ gives

∂F/∂σ = (D + σ)/C_d = 0, hence σ = −D.

The dielectric term then vanishes, leaving −aD²/2 + bD⁴/4, the double well of the bare ferroelectric. The metal charge has screened the dielectric from the displacement.

The dynamics do lower this energy. At V = 0,

dF/dt = [−aD + bD³ + V_d] dD/dt + V_d dσ/dt.

By (1) and V_f = −V_d, the bracket equals −r dD/dt. The second term is V_d(−G_f V_d − G_d V_d). Thus

dF/dt = −r(dD/dt)² − G V_d² ≤ 0. (8)

This argument does not need Ohm's law. Suppose each leakage current has the sign of its own voltage and vanishes only at zero voltage. Then V_d dσ/dt is still negative whenever V_d ≠ 0. Start arbitrarily near the origin with σ = −D and D small but nonzero. The energy is below F(0,0) = 0 and cannot rise, so the state cannot return to the origin. Since F grows without limit for large D or large D + σ, the motion is bounded. It can settle only where the dissipation stays zero, that is, where V_d = 0 and −aD + bD³ = 0. The origin is excluded by its energy, which leaves

D = ±P_r, σ = −D, V_d = 0.

The limiting case is a leak with no ohmic part. I replaced the currents by cubic laws with coefficients 1×10⁻⁷ A/(cm2 V³) in the ferroelectric and 4×10⁻⁷ A/(cm2 V³) in the oxide. From σ = −2 uC/cm2 and D = 0, the displacement comes within 1% of P_r after about 2000 s. The growth near the origin is then no longer exponential, but the central state is still lost.

**5. The 64 s**

To follow the escape beyond small D, keep the cubic term but neglect viscosity. At V = 0,

V_d = aD − bD³, σ = C_d V_d − D.

Differentiating σ and using dσ/dt = −G V_d,

[C_d(a − 3bD²) − 1] dD/dt = −G(aD − bD³).

Change both signs, multiply by C_n = 1/a and use b/a = 1/P_r²:

[C_n − C_d + 3C_d D²/P_r²] dD/dt = G D(1 − D²/P_r²). (9)

Multiplying by P_r² and separating variables,

G dt = [(C_n − C_d)P_r² + 3C_d D²]/[D(P_r² − D²)] dD.

Write the fraction as A/D + BD/(P_r² − D²). Its numerator is A P_r² + (B − A)D², so A = C_n − C_d and B = A + 3C_d = C_n + 2C_d. Integration from D₀ to D₁ gives

t = τ ln(D₁/D₀) + [(C_n + 2C_d)/(2G)] ln[(P_r² − D₀²)/(P_r² − D₁²)]. (10)

The fast relaxation sets D₀ = 0.1126 uC/cm2. For D₁ = 10 uC/cm2 and P_r = 20 uC/cm2, the two parts are

13.67 × ln(10/0.1126) = 61.3 s,
9.425 × ln(400/300) = 2.7 s.

Their sum is 64.0 s. Direct integration of both equations (6), viscosity included, gives the same time to the six digits printed in the numerical output. Most of the wait is exponential growth from a small seed. With a seed ten times smaller the time becomes 95.5 s, longer by τ ln 10 = 31.5 s.

The other end provides a limit. Put D = P_r − u with u small. In (9) the left bracket tends to C_n + 2C_d and the right side to 2Gu, so

du/dt = −2Gu/(C_n + 2C_d).

The departure decays with the time 9.425 s. The ferroelectric capacitance is now positive, and leakage again removes voltage.

Between these ends V_d passes through a maximum. From a − 3bD² = 0 we get D = P_r/√3 and

V_d,max = 2aP_r/(3√3) = E_c t_f,

where E_c is the coercive field of the static curve. With E_c = 1 MV/cm this is 1 V, or 2.5 MV/cm across the oxide.

**6. Adding a bias**

Apply a small voltage step V to an uncharged stack at D = 0. After the nanosecond relaxation, σ is still practically zero, so C_d V_d = D = −C_n(V − V_d). Solving for V_d,

V_d/V = C_n/(C_n − C_d) = 7.698/6.835 = 1.126.

This is the voltage amplification expected of negative capacitance. To see how long it lasts, write

σ = C_d V_d − D = C_d V_d + C_n(V − V_d).

For constant V, its derivative is −(C_n − C_d) dV_d/dt. Equating this to G_f(V − V_d) − G_d V_d = G_f V − G V_d gives

dV_d/dt = [V_d − (G_f/G)V]/τ.

The resistive share G_f/G = 0.2 is a repelling point. Hence

V_d/V = 0.2 + (1.126 − 0.2) exp(t/τ). (11)

After one growth time the ratio is about 2.72, and the full equations with a 10 mV step agree. In this linear regime no extra charge is needed as a seed, because the step itself displaces the state from its repelling point. The gain of 1.126 is therefore a transient, useful for t ≪ τ.

For a very slow bias the relevant states are the conducting steady states. Equal currents, G_f V_f = G_d V_d, give V_f = V G_d/G. The static curve has three solutions for D if |V_f| < E_c t_f, hence if

|V| < E_c t_f G/G_d = 1 × 5/4 = 1.25 V.

The middle solution has s < 0 and is unstable by section 3. The outer two are stable, so the stack is bistable again. In the limit G_f = 0 the bound becomes E_c t_f, that of the ferroelectric alone: the dielectric carries no steady voltage.

**7. Dropping uniformity**

So far D has been the same everywhere in the film. Let it now vary along one lateral direction x, in a strip of width L, with an energy t_f g(∂D/∂x)²/2 per area. I keep D uniform through the thickness and neglect fringing fields. The metal is an equipotential, so V_d is uniform, and Gauss's law fixes only the average:

V_d = (D̄ + σ)/C_d,

where D̄ is the lateral mean of D. A perturbation cos(πx/L) has zero mean and zero slope at the edges. It leaves V_d unchanged, and its stiffness is

t_f[α + g(π/L)²].

The dielectric does not appear. Even without leakage, the state D = 0 is unstable if

L > L_c = π√(g/|α|). (12)

To estimate g, consider a domain wall D = P_r tanh(x/w). It must satisfy αD + βD³ − g d²D/dx² = 0. With T = tanh(x/w), the first two terms are αP_r T(1 − T²), while d²D/dx² = −(2P_r/w²)T(1 − T²). Hence α + 2g/w² = 0, or g = |α|w²/2, and L_c = πw/√2. A rough w = 0.5 nm gives L_c = 1.1 nm. That is close to the atomic scale, where a continuum theory gives an order of magnitude at best.

The viscous law gives ρ dD/dt = −[α + g(π/L)²]D for this mode. In the limit of large L the growth time falls to ρ/|α| = 100/(1.299×10⁹) s = 77 ns, for the rough viscosity ρ = 100 ohm m. In a wide film this precedes the 13.67 s leakage instability by about eight orders of magnitude. The leakage result is a statement about the uniform mode: it applies where some other constraint suppresses domains.

**8. Beside a real stack**

The values of P_r and E_c are round numbers in the rough range of thin ferroelectric hafnia. A measured coercive field also reflects domain nucleation, so it need not equal the E_c of the uniform static curve used here. The chosen oxide leak stands for a defective layer. A zero-temperature WKB estimate of tunnelling, with a 3 eV barrier and 0.4 electron masses, gives 4.4×10⁻¹⁰ A/cm2 at 1 V, against 4×10⁻⁷ A/cm2 in the model. The growth time τ is set by the conductance near zero voltage, where the same estimate gives about 7×10⁻¹¹ S/cm2, some 6000 times below the model's 4×10⁻⁷ S/cm2. The gap depends strongly on the inputs, because they enter an exponent: with 0.3 electron masses instead of 0.4, the estimated current is about 300 times larger. Without any oxide leak, the ferroelectric's 1×10⁻⁷ S/cm2 alone would still give τ = 68 s. Real leakage often rises faster than linearly with voltage. Replacing V by V₀ sinh(V/V₀) in both leakage laws, with V₀ = 0.2 V, shortens the 64 s to 46 s. Heating from 300 to 358 K, with a rough activation energy of 0.5 eV for both leaks and all else fixed, multiplies G by 23 and reduces τ to 0.6 s. The peak oxide field is a quarter of a rough 10 MV/cm breakdown field. The assumption with the largest effect is uniformity: in a film much wider than L_c, the loss of the central state is governed by domain growth, with a growth time of tens of nanoseconds here, and not by the seconds of equation (5).

Numbers as computed

```
Ferroelectric thickness: 10 nm
SiO2 thickness: 4 nm
SiO2 relative permittivity: 3.9
Remanent displacement: 20 uC/cm2
Coercive field: 1 MV/cm
Ferroelectric leakage conductance: 1e-07 S/cm2
SiO2 leakage conductance: 4e-07 S/cm2
Total leakage conductance: 5e-07 S/cm2
Ferroelectric viscosity (rough): 100 ohm m
Landau alpha: -1.299e+09 m/F
Landau beta: 3.248e+10 m5/(F C2)
Magnitude of ferroelectric capacitance: 7.698 uF/cm2
SiO2 capacitance: 0.8633 uF/cm2
Floating-node capacitance: -6.835 uF/cm2
Fast relaxation time: 9.723 ns
Growth time, formula: 13.67 s
Growth time, Jacobian: 13.67 s
Initial metal charge: -0.1 uC/cm2
Initial slow displacement: 0.1126 uC/cm2
Displacement at half escape: 10 uC/cm2
Half-escape time, formula: 64.0352 s
Half-escape time, integration: 64.0352 s
Half-escape time, tenfold smaller seed: 95.51 s
Final displacement: 20 uC/cm2
Final metal charge: -20 uC/cm2
Isolated displacement after 300 s: 0.1126 uC/cm2
Final well relaxation time: 9.425 s
Fast voltage gain: 1.126
Voltage gain after one growth time: 2.718
Resistive voltage share of SiO2: 0.2
Slow-bias bistability limit: 1.25 V
Peak SiO2 voltage: 1 V
Peak SiO2 field: 2.5 MV/cm
Breakdown field (rough input): 10 MV/cm
Peak field / breakdown field: 0.25
Domain-wall tanh width (rough input): 0.5 nm
Largest domain-free width: 1.111 nm
Long-wave domain growth time: 76.98 ns
Tunnel barrier (rough input): 3 eV
Tunnel mass / electron mass (rough input): 0.4
Tunnel current at coercive voltage: 4.4e-10 A/cm2
Ohmic current at coercive voltage: 4e-07 A/cm2
Tunnel / ohmic current: 0.0011
Sinh-leakage voltage scale (rough input): 0.2 V
Half-escape time with sinh leakage: 46.49 s
Leakage activation energy (rough input): 0.5 eV
Cool temperature: 300 K
Hot temperature: 358 K
Leakage increase when hot: 23 times
Growth time with hot leakage only: 0.6 s
```
